# Internal oxidation beneath a growing scale: the quadratic for zone thickness: verification in Python

```python
"""
Result under test: an alloy A-B grows an external scale while its solute B is
oxidised internally to BO_nu. With immobile solute and little dissolved oxygen,
    k_i + sqrt(k_c*k_i) - K = 0,    K = D_O*N_s/(nu*N_B).
Symbols: recession X_m = sqrt(2 k_c t); zone thickness xi = sqrt(2 k_i t);
front depth X_i = X_m + xi; D_O, D_B diffusivities of oxygen and solute;
N_s dissolved oxygen at the scale, N_B solute, both per alloy atom.
Scaled: r = N_s/(nu N_B), u = X_m/(2 sqrt(D_O t)),
delta = xi/(2 sqrt(D_O t)), gamma = u + delta, phi = D_O/D_B.
"""
import math
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import erf, erfc, erfcx


def root_ki(K, kc):
    """Positive root for sqrt(k_i) of the quadratic."""
    return 0.5 * (-math.sqrt(kc) + math.sqrt(kc + 4 * K))


def scaled_quadratic(r, u):
    return 0.5 * (-u + math.sqrt(u * u + 2 * r))


def similarity_delta(r, u, phi=None):
    """Full similarity solution; phi=None means immobile solute."""
    def mismatch(delta):
        g = u + delta
        oxygen = math.exp(g * g) * (erf(g) - erf(u))
        if phi is None:
            return math.sqrt(math.pi) * g * oxygen - r
        return oxygen / (math.sqrt(phi) * erfcx(g * math.sqrt(phi))) - r
    return brentq(mismatch, 1e-12, 3.0, xtol=1e-15, rtol=1e-13)


def simulate(r, u, cells=80):
    """Oxygen diffuses on a fixed lattice, fills traps first, then dissolves.
    D_O = N_s = 1. The surface recedes as 2*u*sqrt(t)."""
    h = 1.0 / cells
    traps = 1.0 / r
    dt = 0.25 * h * h
    total = np.zeros(cells)
    inflow = np.zeros(cells + 1)
    samples = []
    t = 0.0
    step = 0
    while True:
        t += dt
        step += 1
        surface = 2 * u * math.sqrt(t)
        first = math.ceil(surface / h)
        total[:first] = traps + 1.0
        free = np.maximum(total - traps, 0.0)
        inflow[1:-1] = (free[:-1] - free[1:]) / h
        gap = (first + 0.5) * h - surface
        inflow[first] = (1.0 - free[first]) / gap
        total[first:] += dt / h * (inflow[first:-1] - inflow[first + 1:])
        if step % 200 == 0:
            filled = np.minimum(total[first:], traps).sum() / traps
            front = h * (first + filled)
            if front > 0.5:
                samples.append((front - surface) / (2 * math.sqrt(t)))
            if front > 0.9:
                return float(np.mean(samples))


# Trapping simulation against the similarity solution
print("Scaled zone thickness delta (dimensionless)")
for r, u in [(0.05, 0.10), (0.20, 0.20)]:
    simulated = simulate(r, u)
    full = similarity_delta(r, u)
    simple = scaled_quadratic(r, u)
    still = scaled_quadratic(r, 0.0)
    print(f" r={r:.2f} u={u:.2f}: simulation {simulated:.4f}, "
          f"similarity {full:.4f}")
    print(f"   quadratic {simple:.4f}, quadratic at u=0 {still:.4f}")
    assert abs(simulated / full - 1) < 0.01  # finite cell size
    assert abs(simulated / simple - 1) < r   # linear-profile error
    assert abs(simulated / still - 1) > 0.15

# Rigorous bounds on the quadratic form, for slow and fast recession
lowest = 1.0
for r in (1e-3, 0.02, 0.1, 0.5):
    for u in (0.0, 0.05, 0.3, 1.0, 2.0):
        d = similarity_delta(r, u)
        ratio = 2 * d * (d + u) / r
        assert math.exp(-r) < ratio < 1.0
        lowest = min(lowest, ratio)
print(f"Lowest 2*delta*(delta+u)/r, r up to 0.5: {lowest:.4f}")

# Slow and fast recession limits of the full solution
du = 1e-4
slope = (similarity_delta(1e-3, du) - similarity_delta(1e-3, 0)) / du
fast = similarity_delta(1e-3, 1.0) / (1e-3 / 2)
print(f"Slow recession, forward difference of delta / step in u: {slope:.4f}")
print(f"Fast recession, delta/(r/2u): {fast:.4f}")
assert abs(slope + 0.5) < 3e-3
assert abs(fast - 1) < 2e-3

# Approach to the parabolic law, started from wrong thicknesses (K = k_c = 1)
target = root_ki(1.0, 1.0)
predicted_power = 1 + 1 / (2 * target)
for start in (0.7, 1.3):
    sol = solve_ivp(lambda t, x: 1 / x - math.sqrt(0.5 / t), (1, 300),
                    [start * target * math.sqrt(2)], method="DOP853",
                    t_eval=[30, 300], rtol=1e-12, atol=1e-13)
    assert sol.success
    deviation = np.abs(sol.y[0] / np.sqrt(2 * sol.t) - target)
    power = math.log10(deviation[0] / deviation[1])
    print(f"Start at {start:.1f} of the parabola: decay power {power:.3f}")
    assert deviation[1] < 1e-4
    assert abs(power - predicted_power) < 0.01
print(f"Predicted decay power: {predicted_power:.3f}")

# Enrichment of a mobile solute against its conservation by quadrature
for z in (0.8, 2.0, 4.0):
    enrichment = 1 / (math.sqrt(math.pi) * z * erfcx(z))
    depleted = quad(lambda s: erfc(s) / erfc(z), z, z + 8,
                    epsabs=1e-12)[0]
    assert abs(enrichment - 1 - depleted / z) < 1e-8

# Example: rough typical values for dilute Ni-Cr under nickel oxide
T = 1273.0          # K
hours = 25.0
D_O = 9e-9          # cm2/s
D_B = 1e-11         # cm2/s
N_s = 5e-4
N_B = 0.02
nu = 1.5
kc = 5e-11          # cm2/s
volume_ratio = 2.2  # oxide volume per Cr / volume per Ni atom
E_supply = 2.3      # eV, for D_O*N_s
E_scale = 2.0       # eV, for k_c
p_scale = 1e-10     # atm, oxygen pressure at the scale/alloy interface
p_front = 1e-19     # atm, oxygen pressure at the internal front

t = hours * 3600
um = 1e4
K = D_O * N_s / (nu * N_B)
root = root_ki(K, kc)
xi = root * math.sqrt(2 * t) * um
xi_still = math.sqrt(2 * K * t) * um
recession = math.sqrt(2 * kc * t) * um
depth = xi + recession
print(f"Temperature {T:.0f} K, time {hours:.0f} h")
print(f"D_O {D_O:.1e} cm2/s, D_B {D_B:.1e} cm2/s")
print(f"N_s {N_s:.1e}, N_B {N_B:.3f}, nu {nu:.1f} (per atom)")
print(f"k_c {kc:.2e} cm2/s, K {K:.2e} cm2/s")
print(f"sqrt(k_i) {root:.3e} cm/s^0.5, k_i {root**2:.3e} cm2/s")
print(f"Zone thickness {xi:.2f} um")
print(f"Zone thickness without recession {xi_still:.2f} um")
print(f"Recession {recession:.2f} um, total depth {depth:.2f} um")
print(f"Zone shortened by {100 * (1 - xi / xi_still):.1f} %")
print(f"Thickness lost / recession {(xi_still - xi) / recession:.3f}")
assert xi < xi_still < depth

# Neglected effects, each as a change of the zone thickness
r = N_s / (nu * N_B)
u = math.sqrt(kc / (2 * D_O))
phi = D_O / D_B
length = 2 * math.sqrt(D_O * t) * um
xi_store = similarity_delta(r, u) * length
d_mobile = similarity_delta(r, u, phi)
xi_mobile = d_mobile * length
z = (u + d_mobile) * math.sqrt(phi)
F = 1 / (math.sqrt(math.pi) * z * erfcx(z))
assert math.exp(-r) < (xi_store * (xi_store + recession)
                       / (xi * depth)) < 1


def change(new_K, new_kc):
    return 100 * (root_ki(new_K, new_kc) / root - 1)


f = N_B * volume_ratio / (1 + N_B * (volume_ratio - 1))
blocking = (1 - f) / (1 + f / 2)
kB = constants.k / constants.e
warm = (1 / T - 1 / (T + 10)) / kB
uptake = nu * N_B * depth / recession
residual = math.sqrt(p_front / p_scale)
print(f"r {r:.4f}, u {u:.4f}, phi {phi:.0f}")
print(f"Stored oxygen: zone {xi_store:.2f} um, "
      f"change {100 * (xi_store / xi - 1):.2f} %")
print(f"Stored oxygen and mobile solute: zone {xi_mobile:.2f} um, "
      f"change {100 * (xi_mobile / xi - 1):.2f} %")
print(f"z {z:.2f}, solute enrichment F {F:.4f}")
print(f"Oxide volume fraction {f:.4f}, with enrichment about {f * F:.4f}")
print(f"Obstruction by spheres: D_O factor {blocking:.4f}, "
      f"change {change(K * blocking, kc):.2f} %")
print(f"Interface paths doubling D_O: change {change(2 * K, kc):.1f} %")
print(f"Swelling of the zone {100 * N_B * (volume_ratio - 1):.1f} %")
print(f"Rough activation energies: D_O*N_s {E_supply:.1f} eV, "
      f"k_c {E_scale:.1f} eV")
hot = change(K * math.exp(E_supply * warm), kc * math.exp(E_scale * warm))
print(f"10 K hotter: change {hot:.1f} %")
print(f"Oxygen pressure: scale {p_scale:.0e} atm, front {p_front:.0e} atm")
print(f"Residual oxygen at front / N_s {residual:.1e}, "
      f"change {change(K * (1 - residual), kc):.4f} %")
print(f"Oxygen passed into alloy per recessed atom {uptake:.3f}")
print(f"Recession lower by that fraction: "
      f"change {change(K, kc * (1 - uptake)**2):.2f} %")

print("all good")
```

Printed output:

```
Scaled zone thickness delta (dimensionless)
 r=0.05 u=0.10: simulation 0.1143, similarity 0.1143
   quadratic 0.1158, quadratic at u=0 0.1581
 r=0.20 u=0.20: simulation 0.2203, similarity 0.2203
   quadratic 0.2317, quadratic at u=0 0.3162
Lowest 2*delta*(delta+u)/r, r up to 0.5: 0.8132
Slow recession, forward difference of delta / step in u: -0.4995
Fast recession, delta/(r/2u): 0.9990
Start at 0.7 of the parabola: decay power 1.809
Start at 1.3 of the parabola: decay power 1.809
Predicted decay power: 1.809
Temperature 1273 K, time 25 h
D_O 9.0e-09 cm2/s, D_B 1.0e-11 cm2/s
N_s 5.0e-04, N_B 0.020, nu 1.5 (per atom)
k_c 5.00e-11 cm2/s, K 1.50e-10 cm2/s
sqrt(k_i) 9.212e-06 cm/s^0.5, k_i 8.486e-11 cm2/s
Zone thickness 39.08 um
Zone thickness without recession 51.96 um
Recession 30.00 um, total depth 69.08 um
Zone shortened by 24.8 %
Thickness lost / recession 0.429
r 0.0167, u 0.0527, phi 900
Stored oxygen: zone 38.92 um, change -0.43 %
Stored oxygen and mobile solute: zone 38.04 um, change -2.66 %
z 3.59, solute enrichment F 1.0363
Oxide volume fraction 0.0430, with enrichment about 0.0445
Obstruction by spheres: D_O factor 0.9369, change -4.09 %
Interface paths doubling D_O: change 53.5 %
Swelling of the zone 2.4 %
Rough activation energies: D_O*N_s 2.3 eV, k_c 2.0 eV
10 K hotter: change 8.8 %
Oxygen pressure: scale 1e-10 atm, front 1e-19 atm
Residual oxygen at front / N_s 3.2e-05, change -0.0020 %
Oxygen passed into alloy per recessed atom 0.069
Recession lower by that fraction: change 1.94 %
all good
```
